**Si-Si stretch and trans-wag in bent and planar disilene**

The program shows that the harmonic coupling between the Si-Si distance R and the symmetric trans-wag angle θ vanishes in planar D2h Si2H4 and is nonzero in the trans-bent C2h minimum. F denotes the force-constant matrix, G the inverse mass matrix, r the Si-H distance and α half the HSiH angle. The energies are LDA/6-31G* with density fitting, and F comes from finite differences of analytic gradients. The program asserts the count of symmetric vibrations (four bent, three planar), the vanishing of the planar wag couplings in F, and the agreement of the derived G elements with a mass matrix built directly from Cartesian motion. It also asserts that the formula for the response of a squared frequency to a force constant agrees with direct changes of F_RR and F_θθ, and that the relaxed constant survives a change of coordinates. The output puts the stretch at 554 cm⁻¹ in the bent and 579 cm⁻¹ in the planar structure. In the bent molecule the wag couplings in F and G largely cancel, so that together they shift the stretch by only about 5 cm⁻¹. Deuteration lowers the apparent diatomic force constant of the bent molecule from 253 to 210 N/m on an unchanged energy surface.

## Check in Python

```python
"""
Result under test: in H2Si=SiH2 the Si-Si stretch is uncoupled from the
symmetric trans-wag at planar D2h geometry, but coupled to it at trans-bent
C2h geometry, through both the potential (F) and the inverse mass matrix (G).
Coordinates q = (R, r, alpha, theta):
  R      Si-Si distance               r      common Si-H distance
  alpha  half of the HSiH angle       theta  angle of HSiH bisector to Si-Si axis
The two ends are related by inversion. M = Si mass, m = H (or D) mass.
Internal units are atomic units; electronic energies are LDA/6-31G*.
"""
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'      # must precede the numerical imports
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, dft, lib

lib.num_threads(1)
PC = const.physical_constants
BOHR = PC['Bohr radius'][0]
HARTREE = PC['Hartree energy'][0]
ANGSTROM = BOHR * 1e10
WAVENUMBER = PC['hartree-inverse meter relationship'][0] / 100
AMU = PC['atomic mass constant'][0] / const.m_e
N_PER_M = HARTREE / BOHR**2
NANONEWTON = HARTREE / BOHR * 1e9
ATTOJOULE = HARTREE * 1e18
MASS_SI, MASS_H, MASS_D = 27.9769, 1.00783, 2.01410   # isotope masses in u
SYMBOLS = ['Si', 'H', 'H', 'Si', 'H', 'H']


def cartesian(q):
    R, r, alpha, theta = q
    bisector = np.array([np.sin(theta), 0.0, np.cos(theta)])
    side = np.array([0.0, 1.0, 0.0])
    si = np.array([0.0, 0.0, R / 2])
    h1 = si + r * (np.cos(alpha) * bisector + np.sin(alpha) * side)
    h2 = si + r * (np.cos(alpha) * bisector - np.sin(alpha) * side)
    half = np.array([si, h1, h2])
    return np.vstack([half, -half])


def jacobian(q, step=1e-4):
    columns = []
    for shift in np.eye(4) * step:
        columns.append((cartesian(q + shift) - cartesian(q - shift)).ravel()
                       / (2 * step))
    return np.array(columns).T


GUESS = np.array([4.06, 2.83, 0.985, 0.50])
TEMPLATE = gto.M(atom=list(zip(SYMBOLS, cartesian(GUESS).tolist())),
                 unit='Bohr', basis='6-31g*', verbose=0)
last_density = None     # starting density for the next calculation


def energy_gradient(q):
    """LDA energy and its gradient with respect to q."""
    global last_density
    mol = TEMPLATE.set_geom_(cartesian(q), unit='Bohr', inplace=False)
    mf = dft.RKS(mol).density_fit(auxbasis='def2-universal-jfit')
    mf.xc = 'lda,vwn'
    mf.grids.atom_grid = {'Si': (40, 146), 'H': (25, 110)}
    mf.chkfile = None
    mf.conv_tol = 1e-8
    mf.conv_tol_grad = 5e-5
    energy = mf.kernel(dm0=last_density)
    assert mf.converged
    last_density = np.array(np.asarray(mf.make_rdm1()))
    gradient = mf.nuc_grad_method().kernel()
    return energy, jacobian(q).T @ gradient.ravel()


def optimize(q, active, hessian):
    """Quasi-Newton search: geometry, energy, last and first gradient."""
    q = np.array(q, float)
    energy, g = energy_gradient(q)
    first_gradient = g.copy()
    for _ in range(12):
        if np.max(abs(g[active])) < 3e-4:
            return q, energy, g, first_gradient
        move = -np.linalg.solve(hessian, g[active])
        move *= min(1.0, 0.25 / np.max(abs(move)))
        q_new = q.copy()
        q_new[active] += move
        energy, g_new = energy_gradient(q_new)
        change = (g_new - g)[active]
        if move @ change > 1e-10:
            hs = hessian @ move
            hessian = (hessian + np.outer(change, change) / (move @ change)
                       - np.outer(hs, hs) / (move @ hs))
        q, g = q_new, g_new
    raise AssertionError('geometry search did not converge')


def force_constants(q, g0):
    """Raw derivative matrix and its symmetric form.

    R and theta use central differences; the stiff r and alpha use small
    one-sided ones, so mixed elements are taken from the central columns.
    """
    global last_density
    reference = last_density
    raw = np.zeros((4, 4))
    for j in range(4):
        central = j in (0, 3)
        shift = np.eye(4)[j] * (0.03 if central else 0.015)
        last_density = reference
        plus = energy_gradient(q + shift)[1]
        if central:
            last_density = reference
            minus = energy_gradient(q - shift)[1]
            raw[:, j] = (plus - minus) / (2 * shift[j])
        else:
            raw[:, j] = (plus - g0) / shift[j]
    F = raw.copy()
    for j in (1, 2):
        F[0, j], F[3, j] = F[j, 0], F[j, 3]
    return raw, (F + F.T) / 2


def mass_matrix(q, mass_h):
    """Kinetic-energy metric of q after removal of overall rotation."""
    masses = np.array([MASS_SI, mass_h, mass_h] * 2) * AMU
    weights = np.repeat(masses, 3)[:, None]
    J = jacobian(q)
    xyz = cartesian(q)
    T = np.array([np.cross(axis, xyz).ravel() for axis in np.eye(3)]).T
    JT = J.T @ (weights * T)
    return J.T @ (weights * J) - JT @ np.linalg.solve(T.T @ (weights * T), JT.T)


def derived_G(q, mass_h):
    """Inverse mass matrix from the displacement-vector derivation."""
    R, r, a, t = q
    M, m = MASS_SI * AMU, mass_h * AMU
    d = r * np.cos(a)
    sa, ca, st, ct = np.sin(a), np.cos(a), np.sin(t), np.cos(t)
    G = np.zeros((4, 4))
    G[0, 0] = 2 / M
    G[0, 1] = -ct * ca / M
    G[0, 2] = ct * sa / (M * r)
    G[0, 3] = st / (M * d)
    G[1, 1] = 1 / (4 * m) + ca**2 / (2 * M)
    G[1, 2] = -sa * ca / (2 * M * r)
    G[1, 3] = ca * st / (M * R)
    G[2, 2] = (1 / (4 * m) + sa**2 / (2 * M)) / r**2
    G[2, 3] = -sa * st / (M * r * R)
    G[3, 3] = (1 / (4 * m * d**2)
               + (1 / d**2 + 4 * ct / (d * R) + 4 / R**2) / (2 * M))
    return G + np.triu(G, 1).T


def vibrations(F, K):
    """Frequencies (negative = imaginary), sensitivities, stretch index."""
    lam, L = eigh(F, K)
    freq = np.sign(lam) * np.sqrt(abs(lam)) * WAVENUMBER
    sensitivity = np.diag(F)[:, None] * L**2 / lam
    return freq, sensitivity, int(np.argmax(sensitivity[0]))


def symmetric_vibration_count(q):
    """Group order and number of totally symmetric vibrations."""
    xyz, characters = cartesian(q), []
    for signs in itertools.product([1, -1], repeat=3):
        distance = np.linalg.norm((xyz * signs)[:, None] - xyz[None], axis=2)
        image = np.argmin(distance, axis=1)
        if np.max(np.min(distance, axis=1)) > 1e-6:
            continue
        fixed = np.sum(image == np.arange(6))
        rigid = sum(signs) * (1 + np.prod(signs))
        characters.append(fixed * sum(signs) - rigid)
    return len(characters), sum(characters) / len(characters)


def without_wag_coupling(A):
    B = A.copy()
    B[3, :3] = B[:3, 3] = 0.0
    return B


# Electronic structure: bent minimum, then planar stationary point
q_bent, e_bent, g_bent, _ = optimize(GUESS, [0, 1, 2, 3],
                                     np.diag([.15, .75, .8, .15]))
F_raw_bent, F_bent = force_constants(q_bent, g_bent)
start = q_bent.copy()
start[3] = 0.0
last_density = None     # a fresh guess has the full planar symmetry
q_flat, e_flat, g_flat, g_flattened = optimize(start, [0, 1, 2],
                                               F_bent[:3, :3])
F_raw_flat, F_flat = force_constants(q_flat, g_flat)

# Nature of the stationary points and quality of the force constants
assert q_bent[3] > 0.1 and e_bent < e_flat
assert np.all(np.linalg.eigvalsh(F_bent) > 0)
assert F_flat[3, 3] < 0
for raw in (F_raw_bent, F_raw_flat):
    # Finite integration grid makes mixed derivatives slightly unequal.
    assert np.max(abs(raw - raw.T)) < 0.02 * np.max(abs(raw))
assert abs(F_raw_bent[0, 3] - F_raw_bent[3, 0]) < 0.2 * abs(F_bent[0, 3])

# Symmetry: counting and vanishing of every wag coupling in the plane
order_bent, count_bent = symmetric_vibration_count(q_bent)
order_flat, count_flat = symmetric_vibration_count(q_flat)
assert (order_bent, count_bent) == (4, 4)
assert (order_flat, count_flat) == (8, 3)
assert np.max(abs(F_raw_flat[3, :3])) < 1e-3
assert np.max(abs(F_raw_flat[:3, 3])) < 1e-3
assert abs(F_bent[0, 3]) > 5e-3

# The bond-stretching force changes with bending, with the sign of F_R,theta
mean_coupling = -g_flattened[0] / q_bent[3]
assert mean_coupling * F_bent[0, 3] > 0

# Derived G elements against the metric from Cartesian motion
for q in (q_bent, q_flat):
    for mass in (MASS_H, MASS_D):
        G_direct = np.linalg.inv(mass_matrix(q, mass))
        G_formula = derived_G(q, mass)
        scale = np.sqrt(np.outer(np.diag(G_direct), np.diag(G_direct)))
        assert np.max(abs(G_direct - G_formula) / scale) < 1e-6

# Vibrations and sensitivities
results = {}
for name, q, F in (('bent', q_bent, F_bent), ('planar', q_flat, F_flat)):
    for label, mass in (('H', MASS_H), ('D', MASS_D)):
        K = mass_matrix(q, mass)
        freq, sens, k = vibrations(F, K)
        results[name, label] = (freq, sens, k)
        # Sensitivity formula against a direct change of each force constant
        for i in (0, 3):
            changed = []
            for factor in (1.001, 0.999):
                F_new = F.copy()
                F_new[i, i] *= factor
                changed.append(eigh(F_new, K, eigvals_only=True)[k])
            slope = np.log(changed[0] / changed[1]) / np.log(1.001 / 0.999)
            assert abs(slope - sens[i, k]) < 1e-4
fb, sb, kb = results['bent', 'H']
fp, sp, kp = results['planar', 'H']
assert abs(sp[3, kp]) < 1e-4 < 1e-3 < sb[3, kb]

# Effect of removing the wag couplings in the bent molecule
G_bent = np.linalg.inv(mass_matrix(q_bent, MASS_H))
F_cut, G_cut = without_wag_coupling(F_bent), without_wag_coupling(G_bent)
cut = {}
for label, F, G in (('F couplings off', F_cut, G_bent),
                    ('G couplings off', F_bent, G_cut),
                    ('both off', F_cut, G_cut)):
    freq, _, k = vibrations(F, np.linalg.inv(G))
    cut[label] = freq[k]

# Relaxed constant: unchanged when theta is replaced by theta - c R
relaxed = {name: 1 / np.linalg.inv(F)[0, 0]
           for name, F in (('bent', F_bent), ('planar', F_flat))}
A = np.eye(4)
A[3, 0] = 0.3
F_other = A.T @ F_bent @ A
assert abs(1 / np.linalg.inv(F_other)[0, 0] - relaxed['bent']) < 1e-8
assert abs(F_other[0, 0] - F_bent[0, 0]) > 1e-4

print('Si2H4, LDA (Slater + VWN), 6-31G*, density fitting')
print(f'masses Si, H, D: {MASS_SI}, {MASS_H}, {MASS_D} u')
for name, q, F in (('bent', q_bent, F_bent), ('planar', q_flat, F_flat)):
    print(f'{name}: R = {q[0]*ANGSTROM:.3f}, r = {q[1]*ANGSTROM:.3f} angstrom')
    print(f'{name}: HSiH = {np.degrees(2*q[2]):.1f}, '
          f'theta = {np.degrees(q[3]):.1f} degrees')
    print(f'{name}: F_RR = {F[0,0]*N_PER_M:.1f} N/m')
    print(f'{name}: F_R,theta = {F[0,3]*NANONEWTON:.3f} nN/rad')
    print(f'{name}: F_theta,theta = {F[3,3]*ATTOJOULE:.3f} aJ/rad^2')
    print(f'{name}: relaxed R constant = {relaxed[name]*N_PER_M:.1f} N/m')
    G = np.linalg.inv(mass_matrix(q, MASS_H))
    ratio = G[0, 3] / np.sqrt(G[0, 0] * G[3, 3])
    print(f'{name}: G_R,theta/sqrt(G_RR G_tt) = {ratio:.4f}')
print(f'symmetric vibrations: bent {count_bent:.0f}, planar {count_flat:.0f}')
print(f'planar minus bent energy = {(e_flat-e_bent)*WAVENUMBER:.0f} cm^-1')
print(f'mean F_R,theta from 0 to theta0 = {mean_coupling*NANONEWTON:.3f} nN/rad')
for (name, label), (freq, sens, k) in results.items():
    tag = f'{name} Si2{label}4'
    print(f'{tag}: modes ' + ', '.join(f'{x:.0f}' for x in freq) + ' cm^-1')
    print(f'{tag}: Si-Si stretch = {freq[k]:.1f} cm^-1')
    print(f'{tag}: sensitivity to F_RR {sens[0,k]:.3f}, '
          f'F_aa {sens[2,k]:.3f}, F_tt {sens[3,k]:.3f}')
    apparent = MASS_SI * AMU / 2 * (freq[k] / WAVENUMBER)**2
    print(f'{tag}: apparent diatomic k = {apparent*N_PER_M:.1f} N/m')
wag = int(np.argmax(sb[3]))
print(f'bent Si2H4: wag-dominated mode = {fb[wag]:.1f} cm^-1')
print(f'  its sensitivity to F_RR {sb[0,wag]:.3f}, F_tt {sb[3,wag]:.3f}')
for label, value in cut.items():
    print(f'bent Si2H4 stretch, wag {label}: {value:.1f} cm^-1')
print('(negative frequency = imaginary; aa = alpha,alpha; tt = theta,theta)')
print('PASS')
```

It prints:

```
Si2H4, LDA (Slater + VWN), 6-31G*, density fitting
masses Si, H, D: 27.9769, 1.00783, 2.0141 u
bent: R = 2.167, r = 1.500 angstrom
bent: HSiH = 111.9, theta = 31.9 degrees
bent: F_RR = 266.4 N/m
bent: F_R,theta = -2.542 nN/rad
bent: F_theta,theta = 0.223 aJ/rad^2
bent: relaxed R constant = 230.8 N/m
bent: G_R,theta/sqrt(G_RR G_tt) = 0.1290
planar: R = 2.140, r = 1.494 angstrom
planar: HSiH = 115.8, theta = 0.0 degrees
planar: F_RR = 299.0 N/m
planar: F_R,theta = -0.000 nN/rad
planar: F_theta,theta = -0.078 aJ/rad^2
planar: relaxed R constant = 297.2 N/m
planar: G_R,theta/sqrt(G_RR G_tt) = 0.0000
symmetric vibrations: bent 4, planar 3
planar minus bent energy = 289 cm^-1
mean F_R,theta from 0 to theta0 = -1.561 nN/rad
bent Si2H4: modes 321, 554, 888, 2155 cm^-1
bent Si2H4: Si-Si stretch = 553.6 cm^-1
bent Si2H4: sensitivity to F_RR 0.859, F_aa 0.004, F_tt 0.026
bent Si2H4: apparent diatomic k = 252.6 N/m
bent Si2D4: modes 249, 505, 672, 1543 cm^-1
bent Si2D4: Si-Si stretch = 504.5 cm^-1
bent Si2D4: sensitivity to F_RR 0.701, F_aa 0.191, F_tt 0.009
bent Si2D4: apparent diatomic k = 209.8 N/m
planar Si2H4: modes -252, 579, 889, 2186 cm^-1
planar Si2H4: Si-Si stretch = 578.9 cm^-1
planar Si2H4: sensitivity to F_RR 0.964, F_aa 0.016, F_tt -0.000
planar Si2H4: apparent diatomic k = 276.2 N/m
planar Si2D4: modes -194, 529, 680, 1564 cm^-1
planar Si2D4: Si-Si stretch = 529.3 cm^-1
planar Si2D4: sensitivity to F_RR 0.643, F_aa 0.289, F_tt -0.000
planar Si2D4: apparent diatomic k = 230.9 N/m
bent Si2H4: wag-dominated mode = 320.6 cm^-1
  its sensitivity to F_RR 0.259, F_tt 1.430
bent Si2H4 stretch, wag F couplings off: 555.0 cm^-1
bent Si2H4 stretch, wag G couplings off: 581.3 cm^-1
bent Si2H4 stretch, wag both off: 549.1 cm^-1
(negative frequency = imaginary; aa = alpha,alpha; tt = theta,theta)
PASS
```
